# Why early transition metals need semicore p states in short oxide bonds

## The result

Suppose the 3s and 3p orbitals of a transition metal are frozen in their atomic form and the atom is put into an oxide. For a closed shell in mean-field theory, to second order in the couplings and leaving out the response of the mean field (a term of the same order, added below), the total energy then comes out too high by

$$
E_{\rm missed}\approx 2\sum_{c}\sum_{a}\frac{|F_{ca}|^2}{\varepsilon_a-\varepsilon_c}. \tag{1}
$$

Here $c$ runs over the frozen semicore orbitals and $a$ over the **empty** orbitals. $F$ is the Kohn–Sham matrix of the frozen-core solution, and $\varepsilon$ are its diagonal elements, with the semicore orbitals and the empty orbitals each chosen to diagonalize their own block of $F$. The filled oxygen levels are absent from the sum. Mixing a filled semicore level with a filled oxygen level gains no energy that a frozen core would miss. Oxygen acts indirectly: it gives part of its character to the empty antibonding orbitals, and it changes the field in which the semicore shell sits.

For ScO$^+$ at a bond length of 1.66 Å, the energy missed is 0.26 eV; sum (1) gives 0.31 eV, 20% above that value, and including the response brings it to 0.26 eV. It grows as the bond shortens, so the frozen core also makes the bond too long, by 0.02 Å. These numbers come from the local density approximation and the basis described below; changing the basis moves the missed energy between 0.25 and 0.27 eV.

The error belongs to the choice of core. A norm-conserving and an ultrasoft pseudopotential built on the same frozen core share it. The ultrasoft construction makes it cheaper to treat a compact semicore shell as valence, but does not repair a shell left in the core. Errors of pseudization come on top and are not treated here.

## What is compared

All orbitals are real and every filled orbital holds two electrons. Two minimizations use the same energy functional.

- **Frozen:** the neon core and the semicore orbitals 3s, 3p are fixed atomic orbitals. The remaining filled orbitals are optimized in the space orthogonal to them.
- **Free:** the neon core alone is fixed, and 3s and 3p are optimized too.

Every state allowed in the first problem is allowed in the second. Hence

$$
E_{\rm missed}=E_{\rm frozen}-E_{\rm free}\ge 0 .
$$

At the frozen minimum $F_{ia}=0$ between each optimized filled orbital $i$ and each empty orbital $a$, because the energy is stationary against mixing them. No such condition was imposed on the semicore orbitals, so $F_{ca}\neq0$ in general. These elements drive the relaxation that freezing forbids.

## First contribution: filled with filled

Take a core level $\alpha$ and an oxygen level $\beta$, both filled, with coupling $V$ and overlap $S$. The energies solve

$$
(\alpha-E)(\beta-E)-(V-ES)^2=0,
$$

or, ordered in powers of $E$,

$$
(1-S^2)E^2-(\alpha+\beta-2VS)E+\alpha\beta-V^2=0 .
$$

The sum of the roots is minus the linear coefficient over the quadratic one. With two electrons per level,

$$
E_{\rm full}=\frac{2(\alpha+\beta-2VS)}{1-S^2}. \tag{2}
$$

Now freeze the core orbital $|c\rangle$ and orthogonalize the oxygen orbital $|p\rangle$ to it:

$$
|p'\rangle=\frac{|p\rangle-S|c\rangle}{\sqrt{1-S^2}},\qquad
\langle p'|H|p'\rangle=\frac{\beta-2SV+S^2\alpha}{1-S^2}.
$$

Adding the core level gives

$$
\alpha+\frac{\beta-2SV+S^2\alpha}{1-S^2}
=\frac{\alpha-\alpha S^2+\beta-2SV+S^2\alpha}{1-S^2}
=\frac{\alpha+\beta-2VS}{1-S^2},
$$

which is half of (2). The frozen core misses nothing. The reason is that two filled orbitals define a determinant through the space they span, and $c,p'$ span the same space as $c,p$.

For $S=0$ the total is $2(\alpha+\beta)$, whatever $V$ is: one level falls as much as the other rises. For $S\neq0$ the change relative to separate levels is

$$
E_{\rm full}-2(\alpha+\beta)=\frac{2[S^2(\alpha+\beta)-2VS]}{1-S^2}.
$$

With $\alpha=-35$ eV, $\beta=-8$ eV, $V=-4$ eV and $S=0.1$, this is $2(-0.43+0.80)/0.99=0.75$ eV. It is a repulsion, and the frozen core already contains it.

## Second contribution: filled with empty

Let a filled level $c$ couple through $V$ to an empty orthogonal level $a$ lying $\Delta$ above it. Rotate the filled orbital to $\cos x\,|c\rangle+\sin x\,|a\rangle$. With two electrons the energy changes by

$$
\delta E=2\left[\Delta\sin^2x+2V\sin x\cos x\right]
=\Delta(1-\cos2x)+2V\sin2x .
$$

The smallest value of $-\Delta\cos 2x+2V\sin 2x$ is $-\sqrt{\Delta^2+4V^2}$, so the gain is

$$
\sqrt{\Delta^2+4V^2}-\Delta\;\approx\;\frac{2V^2}{\Delta}\qquad(|V|\ll\Delta). \tag{3}
$$

This is the two-level model that applies to a frozen core. In the opposite limit, $\Delta\ll|V|$, the gain tends to $2|V|$ and the second-order formula fails.

## How oxygen enters: three levels

Add an empty metal level $d$ to the core level $c$ and the oxygen level $p$, all orthogonal. Oxygen and metal couple through $V_{pd}>0$, with $\varepsilon_d>\varepsilon_p$. The bond orbitals are

$$
|b\rangle=\cos\theta|p\rangle-\sin\theta|d\rangle,\qquad
|a\rangle=\sin\theta|p\rangle+\cos\theta|d\rangle .
$$

Their mutual coupling is

$$
\langle b|H|a\rangle=V_{pd}\cos2\theta-\tfrac12(\varepsilon_d-\varepsilon_p)\sin2\theta,
$$

which vanishes for $\tan2\theta=2V_{pd}/(\varepsilon_d-\varepsilon_p)$. The bonding orbital $b$ is filled and the antibonding orbital $a$ is empty. The coupling that counts is

$$
V_{ca}=V_{cp}\sin\theta+V_{cd}\cos\theta . \tag{4}
$$

Thus the core–oxygen coupling $V_{cp}$ matters in proportion to the oxygen amplitude in the empty orbital. To isolate this path set $V_{cd}=0$. For weak bonding $\theta\approx V_{pd}/(\varepsilon_d-\varepsilon_p)$, and

$$
E_{\rm missed}\approx\frac{2V_{cp}^2V_{pd}^2}{(\varepsilon_d-\varepsilon_p)^2(\varepsilon_d-\varepsilon_c)} .
$$

Without the metal–oxygen bond this vanishes. The model isolates one path, and its share in a real oxide is not separated out here. In ScO$^+$ below, the 15 empty orbitals under zero energy carry 0.19 of the 0.31 eV of sum (1), and higher orbitals carry the rest.

Take levels at $-35$, $-8$ and $-3$ eV and $V_{cp}=V_{pd}=2$ eV. Then $\theta=19.33^\circ$ and $V_{ca}=2\sin\theta=0.662$ eV. The antibonding level is at $-5.5+\sqrt{2.5^2+2^2}=-2.298$ eV, so the gap is 32.70 eV and

$$
\frac{2(0.662)^2}{32.70}=0.0268\ {\rm eV}.
$$

Diagonalizing the $3\times3$ matrix gives 0.0273 eV. Inserting the two filled levels into (3) would instead give $2\cdot2^2/27=0.296$ eV, eleven times too much.

## From two levels to a molecule

Let $i,j$ now run over all filled orbitals outside the neon core, semicore included. Mix in empty orbitals, $|i'\rangle=|i\rangle+\sum_a x_{ia}|a\rangle$. The overlaps are $\delta_{ij}+\sum_a x_{ia}x_{ja}$. Orthonormalizing to second order changes the projector on the filled space by

$$
\delta P=\sum_{ia}x_{ia}(|a\rangle\langle i|+|i\rangle\langle a|)
+\sum_{iab}x_{ia}x_{ib}|a\rangle\langle b|
-\sum_{ija}x_{ia}x_{ja}|i\rangle\langle j| .
$$

The last term is the weight removed from the old filled orbitals. For fixed $F$ the energy change is $2\,{\rm Tr}(F\delta P)$. With empty orbitals that diagonalize their block of $F$,

$$
\delta E=4\sum_{ia}F_{ia}x_{ia}
+2\sum_{ija}(\varepsilon_a\delta_{ij}-F_{ij})x_{ia}x_{ja}. \tag{5}
$$

Neglect first the elements $F_{ij}$ with $i\ne j$. Each pair is then independent: $x_{ca}=-F_{ca}/(\varepsilon_a-\varepsilon_c)$, and inserting this gives (1).

**Filled–filled elements return as a correction.** In the three-level model there are two amplitudes, $x_c$ and $x_b$, and (5) reads

$$
\delta E=4V_{ca}x_c+2\left[\Delta_cx_c^2+\Delta_bx_b^2-2V_{cb}x_cx_b\right],
$$

where $\Delta_c=\varepsilon_a-\varepsilon_c$ and $\Delta_b=\varepsilon_a-\varepsilon_b$. Minimizing over $x_b$ gives $x_b=V_{cb}x_c/\Delta_b$, which replaces $\Delta_c$ by $\Delta_c-V_{cb}^2/\Delta_b$. The gap shrinks and the gain rises. In the example $V_{cb}=2\cos\theta=1.887$ eV and $\Delta_b=6.40$ eV, so the gap falls from 32.70 to 32.15 eV. The estimate becomes 0.0273 eV, which accounts for the difference found above.

**The mean field responds.** Mixing changes the density by $\delta n=4\sum_{ia}x_{ia}\phi_i\phi_a$ to first order, which adds

$$
\tfrac12\iint\delta n(\mathbf r)\,K(\mathbf r,\mathbf r')\,\delta n(\mathbf r')\,d\mathbf r\,d\mathbf r'
$$

to (5). $K$ is the Coulomb interaction plus the exchange-correlation kernel. The Coulomb part is positive and opposes the rearrangement; in the local density approximation used here the exchange-correlation part is negative and offsets some of that opposition. Setting the derivative with respect to $x_{ia}$ to zero and dividing by 4 gives

$$
\varepsilon_ax_{ia}-\sum_jF_{ij}x_{ja}+F_{ia}[\delta n]=-F_{ia}, \tag{6}
$$

where $F_{ia}[\delta n]$ is the matrix element of the potential $\int K\,\delta n$. At the minimum of a quadratic form the energy is half the linear term, so $E_{\rm missed}\approx-2\sum_{ia}F_{ia}x_{ia}$.

## ScO$^+$: the contributions weighed

ScO$^+$ is a closed-shell molecule with a short oxide bond. The calculation uses the local density approximation, the def2-TZVP basis and a density-fitted Coulomb energy, without relativity. The frozen orbitals come from the spherical neutral atom $3d^14s^2$. Correlation beyond this functional is left out, so the numbers describe this level of theory and not experiment. They also depend on the basis. At 1.66 Å the missed energy is 0.256 eV in def2-TZVP, 0.250 eV when that basis is uncontracted and 0.270 eV in def2-QZVP, and sum (1) is 0.308, 0.302 and 0.326 eV. The third decimal below serves to compare approximations within one basis.

At 1.66 Å the frozen solution has its lowest empty level at $-9.19$ eV. To reduce the sum over empty orbitals to two levels, define for each $c$

$$
|u_c\rangle=\frac1{V_c}\sum_aF_{ca}|a\rangle,\quad
V_c^2=\sum_aF_{ca}^2,\quad
\bar\Delta_c=\frac{1}{V_c^2}\sum_aF_{ca}^2(\varepsilon_a-\varepsilon_c).
$$

The orbital $u_c$ carries the whole coupling, $\langle u_c|F|c\rangle=V_c$, and lies $\bar\Delta_c$ above $c$. In eV:

| $c$ | $\varepsilon_c$ | $V_c$ | $\bar\Delta_c$ | $2V_c^2/\bar\Delta_c$ |
|---|---|---|---|---|
| 3s | −59.35 | 1.278 | 98.2 | 0.033 |
| 3pσ | −38.64 | 2.346 | 166.3 | 0.066 |
| 3pπ, each | −39.10 | 0.828 | 66.0 | 0.021 |

For 3pσ the arithmetic is $2(2.346)^2/166.3=0.066$ eV. Counting 3pπ twice, the total is 0.141 eV.

This is a lower bound on sum (1). With weights $w_a=F_{ca}^2/V_c^2$, which add to one, the Cauchy–Schwarz inequality gives

$$
\Big(\sum_a\frac{w_a}{\Delta_a}\Big)\Big(\sum_aw_a\Delta_a\Big)\ge1,
\qquad \Delta_a=\varepsilon_a-\varepsilon_c .
$$

An upper bound follows by replacing every gap with the smallest one, from $c$ to the lowest empty level. These gaps are 50.16 eV for 3s, 29.45 eV for 3pσ and 29.91 eV for 3pπ, which gives

$$
0.065+0.374+2(0.046)=0.53\ {\rm eV}.
$$

The full sum is 0.308 eV, between the two bounds. The lower bound should not be read as an estimate, because the mean gap depends on the basis. Near the oxygen nucleus, $F|c\rangle$ contains the nuclear attraction times the tail of $c$. For 3s and 3pσ this tail does not vanish at the nucleus, so the product behaves as $1/r$. Such a function has a finite norm but an infinite kinetic energy. As the basis improves, $V_c$ therefore stays finite while $\bar\Delta_c$ grows without limit, and the lower bound for these orbitals tends to zero. For 3pσ, $\bar\Delta_c$ rises from 166 eV to about 1150 eV in def2-QZVP and 57000 eV in uncontracted def2-TZVP, while $V_c$ goes from 2.35 to 2.60 and 2.74 eV. The total lower bound falls to 0.063 and 0.034 eV, and the upper bound shifts with $V_c$. The empty orbitals responsible lie far above the valence region. They weigh heavily in a mean of $\Delta_a$ and lightly in a sum of $1/\Delta_a$, which is why (1) should be summed orbital by orbital.

The successive approximations compare as follows:

| Approximation | eV |
|---|---|
| two-level, mean gap (a lower bound on (1), specific to this basis) | 0.141 |
| sum (1) | 0.308 |
| with filled–filled elements | 0.310 |
| with response, (6) | 0.258 |
| $E_{\rm frozen}-E_{\rm free}$ | 0.256 |

The oxygen 2s-like level lies at $-26.30$ eV, 12.3 eV above 3pσ. This closeness might suggest a large semicore–oxygen energy. Both levels are filled, however, and all filled–filled elements together add 0.0025 eV (0.3103 against 0.3078). The response is the larger correction: it lowers the uncoupled value by 17%. The last difference, 0.002 eV, is what second order leaves out.

## Which shell has to be freed

If 3p is frozen and 3s is free, the energy missed is 0.210 eV, or 82% of the value with both frozen. The p shell is thus the main source in this molecule. Freezing 3s as well adds 0.046 eV. Freezing the neon core costs a further 0.013 eV in this basis relative to a calculation in which all orbitals are free; with the basis uncontracted the figure falls to 0.003 eV, so most of it is an effect of the contracted basis.

A finite basis can imitate relaxation, because metal orbitals may borrow functions centred on oxygen. A bare Sc$^{3+}$ ion gains 0.015 eV when the oxygen functions, without the oxygen nucleus or electrons, are added at 1.66 Å. This is 6% of the missed energy. The figure belongs to the bare ion and is not a correction to be subtracted; the size of the effect in the molecule was not determined.

## Relaxation and the choice of reference

In a free spherical ion, $F$ connects $c$ to empty orbitals of the same angular momentum alone. The shell can then contract or expand but not polarize. In a molecule the other elements appear as well. Relaxation and hybridization both enter through $F_{ca}$, and (1) does not divide the energy uniquely between them.

Relaxation by itself can be large. If the core orbitals of neutral Sc are kept unchanged in free Sc$^{3+}$, the energy is 1.05 eV above that of the relaxed ion (1.07 eV in def2-QZVP, 1.08 eV in uncontracted def2-TZVP). It might then seem better to take the frozen core from Sc$^{3+}$, the formal ion of the oxide. The opposite holds here: with Sc$^{3+}$ orbitals frozen, ScO$^+$ at 1.66 Å misses 1.34 eV instead of 0.26 eV (1.35 instead of 0.25 eV with the basis uncontracted). By this energy measure the neutral atom's semicore shell suits the molecule better. A plausible reason, not separated out here, is that the oxygen electrons shared with the metal restore much of the charge missing in the bare ion.

A frozen core is therefore good or bad for a given environment. Freeing the shell removes the dependence on the reference, apart from the small part due to the neon core. A nonlinear core correction does not do this: it includes a fixed core density in the exchange-correlation energy but gives the core orbitals no freedom to change.

## Why short bonds expose the error

Write $M(R)$ for the missed energy at bond length $R$:

| $R$ (Å) | $M$ (eV) |
|---|---|
| 1.50 | 0.475 |
| 1.58 | 0.342 |
| 1.66 | 0.256 |
| 1.74 | 0.200 |

$M$ more than doubles over 0.24 Å. A constant $M$ would change binding energies and leave the bond length alone; it is the slope that moves the minimum. Let $R_0$ be the minimum of $E_{\rm free}$ and $k$ its curvature there. Since $E_{\rm frozen}=E_{\rm free}+M$, the displaced minimum satisfies, to first order,

$$
0=k\,\delta R+M'(R_0),\qquad \delta R=-\frac{M'(R_0)}{k}. \tag{7}
$$

Cubic polynomials through the four energies of each kind give $R_0=1.607$ Å, $M'=-1.14$ eV/Å and $k=51.4$ eV/Å$^2$. Hence $\delta R=1.14/51.4=0.022$ Å. The two minima themselves, 1.607 and 1.628 Å, differ by 0.021 Å. Equation (7) neglects the curvature of $M$ and the anharmonicity of the bond.

This bears on testing. A potential with a frozen semicore shell may reproduce the atom in which its core was made, where $M=0$, and still fail at a short oxide bond. A useful test compares large-core and small-core results over a range of bond lengths that includes compressed ones, and looks at the slope of the difference as well as its size.

## Why early in the series

In the neutral atoms at this level of theory, the 3p level lies at $-33.6$ eV in Sc and $-82.3$ eV in Zn. Its root-mean-square radius falls from 0.67 to 0.41 Å. A deeper level increases the denominators in (1), and a more compact shell reaches less far into the bond.

For the ZnO molecule at 1.66 Å, with 3d in the valence and 3s, 3p frozen from the neutral atom, the missed energy is 0.010 eV, about 25 times less than in ScO$^+$. The 3p level is deeper by a factor of about 2.5. That factor compares atomic levels, not gaps to empty orbitals, but it suggests that larger denominators explain only part of the ratio. Smaller couplings to empty orbitals (the 3d shell is filled in Zn) and a different response are candidates for the rest; they are not separated out here. The two molecules also differ in charge and bonding, so the ratio is not a property of the metals alone. For these two molecules, at this bond length and in this basis, a tolerance of a few hundredths of an eV in the total energy permits freezing 3s and 3p in ZnO and forbids it in ScO$^+$.
